# Dangling-bond levels of the ideal silicon divacancy in D3d symmetry: test program

```python
"""Six dangling hybrids of an ideal divacancy in the diamond lattice (D3d).

Result under test, with on-site energy eps and hoppings t (same vacancy),
u (inversion partners), v (other pairs across the divacancy):
  E(a1g) = eps + 2t + u + 2v      E(a2u) = eps + 2t - u - 2v
  E(eg)  = eps -  t + u -  v      E(eu)  = eps -  t - u +  v
Energies are in eV and lengths in nm. Lattice coordinates are in units of
a quarter of the cubic lattice constant, so a bond has length sqrt(3).
"""
from itertools import permutations, product
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

# ---------- geometry: vacancies at (0,0,0) and (1,1,1) ----------
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
vacancy_2 = np.array([1, 1, 1])
sites = np.vstack([bonds[1:], vacancy_2 - bonds[1:]])
centred = sites - 0.5 * vacancy_2
directions = np.vstack([-bonds[1:], bonds[1:]]) / np.sqrt(3)
distance = np.linalg.norm(sites[:, None] - sites[None], axis=2) / np.sqrt(3)
d_t, d_v, d_u = np.unique(np.round(distance[distance > 0], 10))
assert np.allclose([d_t**2, d_v**2, d_u**2], [8/3, 11/3, 19/3])
assert np.allclose([distance[i, i + 3] for i in range(3)], d_u)


def six_orbital_matrix(eps, t, u, v):
    """Assign each matrix element by the distance between the two atoms."""
    h = eps * np.eye(6)
    for length, hopping in ((d_t, t), (d_v, v), (d_u, u)):
        h[np.isclose(distance, length)] = hopping
    return h


def formula(eps, t, u, v):
    return {"a1g": eps + 2*t + u + 2*v, "a2u": eps + 2*t - u - 2*v,
            "eg": eps - t + u - v, "eu": eps - t - u + v}


# ---------- D3d: coordinate permutations, with and without inversion ----------
operations = []
for perm in permutations(range(3)):
    matrix = np.eye(3)[list(perm)]
    for parity in (1, -1):
        image = parity * centred @ matrix.T
        action = np.all(np.isclose(centred[:, None], image[None]), axis=2)
        action = action.astype(float)
        assert np.all(action.sum(axis=0) == 1)
        operations.append((np.trace(matrix), np.linalg.det(matrix),
                           parity, action))


def character(irrep, trace, det, parity):
    sign = parity if irrep.endswith("u") else 1
    if irrep[0] == "e":
        return sign * (trace - 1)          # 2, -1, 0 for E, C3, mirror
    trivial_under_mirror = irrep in ("a1g", "a2u")
    return sign * (1 if trivial_under_mirror else det)


counts, projectors = {}, {}
for name in ("a1g", "a2g", "eg", "a1u", "a2u", "eu"):
    dim = 2 if name[0] == "e" else 1
    chars = [character(name, tr, de, pa) for tr, de, pa, _ in operations]
    counts[name] = sum(c * np.trace(op[3])
                       for c, op in zip(chars, operations)) / 12
    projectors[name] = dim / 12 * sum(c * op[3]
                                      for c, op in zip(chars, operations))
assert np.allclose([counts[n] for n in ("a1g", "a2u", "eg", "eu")], 1)
assert np.allclose([counts["a2g"], counts["a1u"]], 0)
names = ("a1g", "a2u", "eu", "eg")


def labelled_levels(h, s=None):
    """Diagonalize, then label eigenvectors with the group projectors."""
    energies, vectors = eigh(h, s)
    vectors = vectors / np.linalg.norm(vectors, axis=0)
    found = {}
    for name in names:
        weight = np.sum((projectors[name] @ vectors)**2, axis=0)
        chosen = energies[weight > 0.999]
        assert len(chosen) == (2 if name[0] == "e" else 1)
        assert np.ptp(chosen) < 1e-9
        found[name] = chosen.mean()
    return found


def recover(levels):
    a = (levels["a1g"] - levels["a2u"]) / 2
    b = (levels["eg"] - levels["eu"]) / 2
    eps = (levels["a1g"] + levels["a2u"]
           + 2*levels["eg"] + 2*levels["eu"]) / 6
    t = (levels["a1g"] + levels["a2u"] - levels["eg"] - levels["eu"]) / 6
    return eps, t, (a + 2*b) / 3, (a - b) / 3


rng = np.random.default_rng(4)
for _ in range(20):
    parameters = rng.normal(size=4)
    numerical = labelled_levels(six_orbital_matrix(*parameters))
    predicted = formula(*parameters)
    assert all(abs(numerical[n] - predicted[n]) < 1e-10 for n in names)
    assert np.allclose(recover(numerical), parameters, atol=1e-10)

# ---------- worked example ----------
eps, t, u, v = 0.0, -0.50, -0.03, -0.15
h6 = six_orbital_matrix(eps, t, u, v)
levels = labelled_levels(h6)
assert levels["a1g"] < levels["a2u"] < levels["eu"] < levels["eg"]
partner_only = labelled_levels(six_orbital_matrix(eps, t, -0.10, 0.0))
assert partner_only["eg"] < partner_only["eu"]
splitting = levels["eg"] - levels["eu"]
total = 2 * np.sum(np.linalg.eigvalsh(h6)[:3])

# ---------- overlaps of Slater 3s3p hybrids by quadrature ----------
bond_nm = 0.235
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
effective_charge = 14 - (3*0.35 + 8*0.85 + 2*1.0)   # Slater's rules
zeta = effective_charge / (3 * bohr_nm)
step = 0.025
axis = (np.arange(80) - 39.5) * step
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
norm = np.sqrt((2*zeta)**7 / 720 / (16*np.pi))
orbitals = []
for position, direction in zip(centred * bond_nm / np.sqrt(3), directions):
    rel = grid - position
    r = np.linalg.norm(rel, axis=1)
    orbitals.append(norm * r * np.exp(-zeta*r) * (r + 3*rel @ direction))
orbitals = np.array(orbitals)
overlap = orbitals @ orbitals.T * step**3
assert np.allclose(np.diag(overlap), 1, atol=1e-3)   # finite grid and box
s_t, s_u, s_v = overlap[0, 1], overlap[0, 3], overlap[0, 4]
assert s_t > s_v > s_u > 0
aim_v = directions[0] @ (sites[4] - sites[0]) / np.sqrt(3) / d_v
aim_u = directions[0] @ (sites[3] - sites[0]) / np.sqrt(3) / d_u
assert aim_u > aim_v
nonorthogonal = labelled_levels(h6, overlap)
overlap_sums = formula(1.0, s_t, s_u, s_v)
for n in names:   # tolerance: normalization error of the grid
    assert abs(nonorthogonal[n] - levels[n] / overlap_sums[n]) < 2e-3

# ---------- lowering of symmetry, repulsion, temperature ----------
delta = -0.05
distorted = h6.copy()
for i, j in ((1, 2), (4, 5)):
    distorted[i, j] += delta
    distorted[j, i] += delta
distorted_levels = np.linalg.eigvalsh(distorted)
eu_split = distorted_levels[3] - distorted_levels[2]
assert abs(eu_split - 4*abs(delta)/3) < delta**2   # second-order remainder
permittivity = 12.0
repulsion = const.e / (4*np.pi*const.epsilon_0*permittivity
                       * d_t*bond_nm*1e-9)
thermal = const.k * 300 / const.e

# ---------- periodic crystal of sp3 hybrids ----------
same_atom, bond_hopping, cells = -1.0, -4.0, 3
period = 4 * cells


def crystal(removed):
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    a_sites = [tuple((4*np.array(c) + f) % period)
               for c in product(range(cells), repeat=3) for f in fcc]
    b_sites = [tuple((np.array(p) + 1) % period) for p in a_sites]
    kept = [p for p in a_sites + b_sites if p not in removed]
    index = {p: 4*k for k, p in enumerate(kept)}
    h = np.kron(np.eye(len(kept)), same_atom*(np.ones((4, 4)) - np.eye(4)))
    for p in a_sites:
        for j, bond in enumerate(bonds):
            q = tuple((np.array(p) + bond) % period)
            if p in index and q in index:
                a, b = index[p] + j, index[q] + j
                h[a, b] = h[b, a] = bond_hopping
    return h, index


perfect, _ = crystal(set())
bands = np.linalg.eigvalsh(perfect)
half = len(bands) // 2
valence_top, conduction_bottom = bands[half - 1], bands[half]
assert conduction_bottom > valence_top
h_cell, index = crystal({(0, 0, 0), (1, 1, 1)})
dangling = np.array([index[tuple(p % period)] + 1 + k % 3
                     for k, p in enumerate(sites)])
h_cell[np.ix_(dangling, dangling)] = h6
rest = np.setdiff1d(np.arange(len(h_cell)), dangling)
h_pq = h_cell[np.ix_(dangling, rest)]
h_qq = h_cell[np.ix_(rest, rest)]
energies, vectors = np.linalg.eigh(h_cell)
crystal_levels, weights, effective = {}, {}, {}
for n in names:
    weight = np.sum((projectors[n] @ vectors[dangling])**2, axis=0)
    best = np.argmax(weight)
    energy = energies[best]
    h_eff = h6 + h_pq @ np.linalg.solve(
        energy*np.eye(len(rest)) - h_qq, h_pq.T)
    four = (h_eff[0, 0], h_eff[0, 1], h_eff[0, 3], h_eff[0, 4])
    assert np.allclose(h_eff, six_orbital_matrix(*four), atol=1e-8)
    assert abs(formula(*four)[n] - energy) < 1e-7
    crystal_levels[n], weights[n], effective[n] = energy, weight[best], four

# ---------- output ----------
print("Irrep counts:", {n: int(round(c)) for n, c in counts.items()})
print(f"Bond length (rough input): {bond_nm:.3f} nm")
for label, length in (("t", d_t), ("v", d_v), ("u", d_u)):
    print(f"Distance for {label}: {length:.4f} bonds = {length*bond_nm:.4f} nm")
print(f"Inputs eps, t, u, v: {eps:.2f}, {t:.2f}, {u:.2f}, {v:.2f} eV")
print(f"Cross sums u+2v, u-v: {u+2*v:.2f}, {u-v:.2f} eV")
for n in names:
    print(f"Level {n}: {levels[n]:.3f} eV")
print(f"eg minus eu: {splitting:.3f} eV")
print(f"One-electron energy of six electrons: {total:.3f} eV")
print("Partner-only case u=-0.10, v=0: "
      f"eg {partner_only['eg']:.3f}, eu {partner_only['eu']:.3f} eV")
print(f"Slater effective charge: {effective_charge:.2f} (no unit)")
print(f"Slater exponent: {zeta:.2f} nm^-1")
print(f"Overlaps for t, v, u: {s_t:.4f}, {s_v:.4f}, {s_u:.4f} (no unit)")
print(f"Overlap ratios v/t, u/t: {s_v/s_t:.3f}, {s_u/s_t:.3f} (no unit)")
print(f"Aim cosines for v, u: {aim_v:.3f}, {aim_u:.3f} (no unit)")
for n in names:
    print(f"With overlap, level {n}: {nonorthogonal[n]:.3f} eV")
print(f"Distortion delta: {delta:.3f} eV; eu splitting: {eu_split:.4f} eV")
print(f"First-order eu splitting: {4*abs(delta)/3:.4f} eV")
print(f"Relative permittivity (rough input): {permittivity:.0f} (no unit)")
print(f"Screened repulsion at distance t: {repulsion:.3f} eV")
print(f"Thermal energy at 300 K: {thermal:.4f} eV")
print(f"Crystal same-atom, bond hopping: {same_atom:.1f}, {bond_hopping:.1f} eV")
print(f"Atoms in defect cell: {len(h_cell)//4}")
print(f"Crystal band edges: {valence_top:.3f}, {conduction_bottom:.3f} eV")
for n in names:
    print(f"Crystal level {n}: {crystal_levels[n]:.3f} eV, "
          f"dangling weight {weights[n]:.3f}")
print("Crystal eg minus eu: "
      f"{crystal_levels['eg']-crystal_levels['eu']:.3f} eV")
print("Effective eps, t, u, v at eu level: "
      + ", ".join(f"{x:.4f}" for x in effective["eu"]) + " eV")
print("OK")
```

Running it gives:

```
Irrep counts: {'a1g': 1, 'a2g': 0, 'eg': 1, 'a1u': 0, 'a2u': 1, 'eu': 1}
Bond length (rough input): 0.235 nm
Distance for t: 1.6330 bonds = 0.3838 nm
Distance for v: 1.9149 bonds = 0.4500 nm
Distance for u: 2.5166 bonds = 0.5914 nm
Inputs eps, t, u, v: 0.00, -0.50, -0.03, -0.15 eV
Cross sums u+2v, u-v: -0.33, 0.12 eV
Level a1g: -1.330 eV
Level a2u: -0.670 eV
Level eu: 0.380 eV
Level eg: 0.620 eV
eg minus eu: 0.240 eV
One-electron energy of six electrons: -3.240 eV
Partner-only case u=-0.10, v=0: eg 0.400, eu 0.600 eV
Slater effective charge: 4.15 (no unit)
Slater exponent: 26.14 nm^-1
Overlaps for t, v, u: 0.1547, 0.0398, 0.0084 (no unit)
Overlap ratios v/t, u/t: 0.257, 0.054 (no unit)
Aim cosines for v, u: 0.522, 0.927 (no unit)
With overlap, level a1g: -0.952 eV
With overlap, level a2u: -0.549 eV
With overlap, level eu: 0.433 eV
With overlap, level eg: 0.762 eV
Distortion delta: -0.050 eV; eu splitting: 0.0661 eV
First-order eu splitting: 0.0667 eV
Relative permittivity (rough input): 12 (no unit)
Screened repulsion at distance t: 0.313 eV
Thermal energy at 300 K: 0.0259 eV
Crystal same-atom, bond hopping: -1.0, -4.0 eV
Atoms in defect cell: 214
Crystal band edges: -3.000, 1.000 eV
Crystal level a1g: -1.089 eV, dangling weight 0.825
Crystal level a2u: -0.590 eV, dangling weight 0.817
Crystal level eu: 0.329 eV, dangling weight 0.803
Crystal level eg: 0.477 eV, dangling weight 0.755
Crystal eg minus eu: 0.148 eV
Effective eps, t, u, v at eu level: -0.0897, -0.5149, -0.0267, -0.1234 eV
OK
```
